# Does Kleinman symmetry hold whenever light is off resonance?: a numerical check

```python
"""Kleinman symmetry in second-harmonic generation by a C2v three-level model.

Result under test: beta_zyy(-2w;w,w) and beta_yyz(-2w;w,w) agree at w = 0,
and differ by 3*(A-B)*w**2 at leading order when all dipoles are real.
Overall permutation symmetry (indices with their frequencies) still holds.
States: g (A1), a (A1), b (B2); z is the C2 axis and y lies in the plane.
P = z_ga, Q = y_gb, R = y_ab, D_B = z_bb-z_gg, D_A = z_aa-z_gg, in debye.
EA, EB and photon energies w are in eV, so beta is in D^3/eV^2.
Convention: static beta_ijk is the second field derivative of dipole p_i.
"""
import numpy as np
from scipy.constants import e, h, c
from scipy.optimize import brentq

EA, EB = 4.5, 3.5
P, Q, R = 3.0, 4.0, 2.0
D_A, D_B, MU_G = 4.0, 6.0, 2.0
LEVELS = np.array([0.0, EA, EB])
Y_AXIS, Z_AXIS = 0, 1


def dipoles(d_b=D_B, r=R, mu_g=MU_G, d_a=D_A):
    mu = np.zeros((2, 3, 3), dtype=complex)
    mu[Y_AXIS, 0, 2] = mu[Y_AXIS, 2, 0] = Q
    mu[Y_AXIS, 1, 2] = r
    mu[Y_AXIS, 2, 1] = np.conj(r)
    mu[Z_AXIS] = np.diag([mu_g, mu_g + d_a, mu_g + d_b])
    mu[Z_AXIS, 0, 1] = mu[Z_AXIS, 1, 0] = P
    return mu


def closed_beta(nu0, nu1, nu2, d_b=D_B, r=R):
    """One z index with signed energy nu0, two y indices with nu1, nu2."""
    value = 2*Q**2*d_b*(EB**2 - nu1*nu2)
    value /= (EB**2 - nu1**2)*(EB**2 - nu2**2)
    for nu in (nu1, nu2):
        value += (2*P*Q*r*(EA*EB - nu0*nu)
                  / ((EA**2 - nu0**2)*(EB**2 - nu**2)))
    return value


def closed_pair(w, d_b=D_B, r=R):
    return (closed_beta(-2*w, w, w, d_b, r),
            closed_beta(w, -2*w, w, d_b, r))


def qed_beta(mu, out_pol, in_pol, w):
    """Third-order amplitude |g;2,0> -> |g;0,1> with quantized modes."""
    a1 = np.diag(np.sqrt([1.0, 2.0, 3.0]), 1)
    a2 = np.diag([1.0], 1)
    field1 = 1j*(a1 - a1.T)
    field2 = 1j*(a2 - a2.T)
    mu_in = np.tensordot(in_pol, mu, axes=1)
    mu_out = np.tensordot(out_pol, mu, axes=1)
    v = -np.kron(np.kron(mu_in, field1), np.eye(2))
    v -= np.kron(np.kron(mu_out, np.eye(4)), field2)
    energy = (LEVELS[:, None, None] + w*np.arange(4)[None, :, None]
              + 2*w*np.arange(2)[None, None, :]).ravel()
    start, final = 4, 1
    gap = energy[start] - energy
    resolvent = np.zeros(len(gap))
    allowed = abs(gap) > 1e-9
    resolvent[allowed] = 1/gap[allowed]
    amplitude = (v @ (resolvent*(v @ (resolvent*v[:, start]))))[final]
    field_product = (-1j)*(1j)**2*np.sqrt(2)
    return amplitude/(-0.5*field_product)


def qed_pair(mu, w):
    diagonal = np.array([1.0, 1.0])/np.sqrt(2)
    zyy = qed_beta(mu, np.array([0.0, 1.0]), np.array([1.0, 0.0]), w)
    yyz = qed_beta(mu, np.array([1.0, 0.0]), diagonal, w)
    return zyy, yyz


def qed_difference(mu, w):
    zyy, yyz = qed_pair(mu, w)
    return zyy - yyz


def driven_dipole(mu, drive, w, harmonic, axis, cutoff=6):
    """Cosine amplitude of the dipole in the periodic state grown from g.
    drive maps a harmonic k to the (y,z) amplitudes of F*cos(k*w*t)."""
    count = 2*cutoff + 1
    ham = np.zeros((count, 3, count, 3), dtype=complex)
    for n in range(count):
        ham[n, :, n, :] += np.diag(LEVELS - (n - cutoff)*w)
        for k, field in drive.items():
            coupling = 0.5*np.tensordot(np.array(field), mu, axes=1)
            for m in (n + k, n - k):
                if 0 <= m < count:
                    ham[n, :, m, :] -= coupling
    _, vectors = np.linalg.eigh(ham.reshape(3*count, 3*count))
    chosen = np.argmax(abs(vectors[3*cutoff, :]))
    state = vectors[:, chosen].reshape(count, 3)
    total = sum(np.vdot(state[n], mu[axis] @ state[n + harmonic])
                for n in range(count - harmonic))
    return 2*total.real


def close(x, y, tolerance):
    return abs(x - y) <= tolerance*max(abs(x), abs(y))


MU = dipoles()
F = 3e-4
photon_energies = [0.15, 0.30, 0.60, 1.20]

# Quantized-field and finite-field calculations against the closed forms.
for w in photon_energies:
    zyy, yyz = closed_pair(w)
    q_zyy, q_yyz = qed_pair(MU, w)
    assert close(q_zyy, zyy, 1e-9) and close(q_yyz, yyz, 1e-9)
    f_zyy = 4*driven_dipole(MU, {1: (F, 0)}, w, 2, Z_AXIS)/F**2
    f_yyz = 2*driven_dipole(MU, {1: (F, F)}, w, 2, Y_AXIS)/F**2
    assert close(f_zyy, zyy, 1e-3) and close(f_yyz, yyz, 1e-3)
    # Drive z at 2w and y at w; the y response at w must give beta_zyy.
    plus = driven_dipole(MU, {1: (F, 0), 2: (0, F)}, w, 1, Y_AXIS)
    minus = driven_dipole(MU, {1: (F, 0), 2: (0, -F)}, w, 1, Y_AXIS)
    difference_frequency = (plus - minus)/F**2
    assert close(difference_frequency, zyy, 1e-3)

# A common permanent dipole and the moment of state a must not matter.
changed = qed_pair(dipoles(mu_g=-3.0, d_a=9.0), 0.60)
assert np.allclose(changed, closed_pair(0.60), rtol=1e-9)


# Static index symmetry from dipoles of field-dressed ground states.
def static_dipole(fy, fz):
    _, vectors = np.linalg.eigh(np.diag(LEVELS) - fy*MU[0] - fz*MU[1])
    ground = vectors[:, 0]
    return np.array([np.vdot(ground, m @ ground).real for m in MU])


step = 0.001
static_zyy = 2*(static_dipole(step, 0)[1] - static_dipole(0, 0)[1])/step**2
static_yyz = (static_dipole(step, step)[0]
              - static_dipole(step, -step)[0])/(2*step**2)
beta0 = 2*Q**2*D_B/EB**2 + 4*P*Q*R/(EA*EB)
assert close(static_zyy, beta0, 1e-3) and close(static_yyz, beta0, 1e-3)

# Leading coefficient against extrapolated quantized-field amplitudes.
a_minus_b = (-4*Q**2*D_B/EB**4
             + 2*P*Q*R*(2*EB - EA)*(EA + EB)/(EA**3*EB**3))
coefficient = 3*a_minus_b
coarse = qed_difference(MU, 0.10).real/0.10**2
fine = qed_difference(MU, 0.05).real/0.05**2
extrapolated = (4*fine - coarse)/3
assert close(extrapolated, coefficient, 1e-3)

# Pockels response: one static and one optical field.
w = 0.30
pockels_yzy = driven_dipole(MU, {0: (F, 0), 1: (0, F)}, w, 1, Y_AXIS)/F**2
plus = driven_dipole(MU, {0: (0, F), 1: (F, 0)}, w, 1, Y_AXIS)
minus = driven_dipole(MU, {0: (0, -F), 1: (F, 0)}, w, 1, Y_AXIS)
pockels_yyz = (plus - minus)/(2*F**2)
assert close(pockels_yzy, closed_beta(w, -w, 0), 1e-3)
assert close(pockels_yyz, closed_beta(0, -w, w), 1e-3)
small = 0.02
pockels_gap = closed_beta(small, -small, 0) - closed_beta(0, -small, small)
shg_to_pockels = qed_difference(MU, small).real/pockels_gap
assert close(shg_to_pockels, 3, 0.01)

# State b alone.
b_zyy, b_yyz = qed_pair(dipoles(r=0.0), 0.60)
b_ratio = (EB**2 - 4*0.60**2)/(EB**2 + 2*0.60**2)
assert close(b_zyy/b_yyz, b_ratio, 1e-9)

# Tuned moment with no quadratic violation: doubling w gives about 16.
d_quartic = P*R*(2*EB - EA)*(EA + EB)*EB/(2*Q*EA**3)
mu_quartic = dipoles(d_b=d_quartic)
quartic_growth = (qed_difference(mu_quartic, 0.10)
                  / qed_difference(mu_quartic, 0.05)).real
assert abs(quartic_growth - 16) < 0.5

# Another moment makes the two components cross at one photon energy.
w_cross = 0.60
without_d = np.subtract(*closed_pair(w_cross, d_b=0.0))
per_unit_d = np.subtract(*closed_pair(w_cross, d_b=1.0, r=0.0))
d_cross = -without_d/per_unit_d
mu_cross = dipoles(d_b=d_cross)
cross_gaps = [qed_difference(mu_cross, x).real for x in (0.30, 0.60, 1.20)]
assert abs(cross_gaps[1]) < 1e-9
assert cross_gaps[0] > 1e-3 and cross_gaps[2] < -1e-3

# A complex loop product breaks time reversal and gives a linear violation.
mu_complex = dipoles(r=R*np.exp(0.5j))
loop = mu_complex[1, 0, 1]*mu_complex[0, 1, 2]*mu_complex[0, 2, 0]
linear_slope = 6*loop.imag*(2/EA + 1/EB)/(EA*EB)
measured_slope = qed_difference(mu_complex, 0.01).imag/0.01
assert close(measured_slope, linear_slope, 1e-3)


def relative_gap(w):
    return abs(np.subtract(*closed_pair(w)))/beta0


threshold1 = brentq(lambda x: relative_gap(x) - 0.01, 0.001, 1.2)
threshold10 = brentq(lambda x: relative_gap(x) - 0.10, 0.001, 1.2)
to_esu = (1e-18)**3/(e*1e7)**2/1e-30

print(f"Excitation energies a, b: {EA:.2f}, {EB:.2f} eV")
print(f"Transition dipoles p, q, r: {P:.2f}, {Q:.2f}, {R:.2f} D")
print(f"Dipole change d of state b: {D_B:.2f} D")
print(f"Static beta0, formula: {beta0:.4f} D^3/eV^2")
print(f"Static zyy, yyz, field-dressed: {static_zyy:.4f}, "
      f"{static_yyz:.4f} D^3/eV^2")
print(f"Coefficient 3(A-B), formula: {coefficient:.4f} D^3/eV^4")
print(f"Coefficient 3(A-B), QED: {extrapolated:.4f} D^3/eV^4")
for w in photon_energies:
    zyy, yyz = closed_pair(w)
    gap = zyy - yyz
    print(f"Photon energy {w:.2f} eV, wavelength {h*c/(e*w)*1e9:.0f} nm:")
    print(f"  beta_zyy, beta_yyz: {zyy:.4f}, {yyz:.4f} D^3/eV^2")
    print(f"  difference: {gap:.4f} D^3/eV^2; "
          f"over beta0: {100*gap/beta0:.2f} %")
    print(f"  w^2 law: {coefficient*w**2:.4f} D^3/eV^2; "
          f"exact/law: {gap/(coefficient*w**2):.4f}")
    print(f"  ratio zyy/yyz: {zyy/yyz:.4f}; "
          f"EB-2w: {EB - 2*w:.2f} eV")
print(f"1 % violation at photon energy: {threshold1:.4f} eV")
print(f"10 % violation at photon energy: {threshold10:.4f} eV")
print(f"2w/EB at 1 %, 10 %: {2*threshold1/EB:.4f}, {2*threshold10/EB:.4f}")
print(f"State b alone, zyy/yyz at 0.60 eV: {b_ratio:.4f}")
print(f"SHG/Pockels violation at {small:.2f} eV: {shg_to_pockels:.4f}")
print(f"d removing the w^2 term: {d_quartic:.4f} D")
print(f"Its growth from 0.05 to 0.10 eV: {quartic_growth:.3f}")
print(f"d for equality at {w_cross:.2f} eV: {d_cross:.4f} D")
print(f"Its differences at 0.30, 1.20 eV: {cross_gaps[0]:.5f}, "
      f"{cross_gaps[2]:.5f} D^3/eV^2")
print(f"Complex r, phase 0.5 rad, Im slope: {measured_slope:.4f} D^3/eV^3")
print(f"1 D^3/eV^2 = {to_esu:.5f} x 10^-30 esu")
print(f"beta0: {beta0*to_esu:.3f} x 10^-30 esu")
main_zyy, main_yyz = closed_pair(1.20)
print(f"zyy, yyz at 1.20 eV: {main_zyy*to_esu:.3f}, "
      f"{main_yyz*to_esu:.3f} x 10^-30 esu")
print("verified")
```

Output:

```
Excitation energies a, b: 4.50, 3.50 eV
Transition dipoles p, q, r: 3.00, 4.00, 2.00 D
Dipole change d of state b: 6.00 D
Static beta0, formula: 21.7687 D^3/eV^2
Static zyy, yyz, field-dressed: 21.7686, 21.7686 D^3/eV^2
Coefficient 3(A-B), formula: -6.9397 D^3/eV^4
Coefficient 3(A-B), QED: -6.9396 D^3/eV^4
Photon energy 0.15 eV, wavelength 8266 nm:
  beta_zyy, beta_yyz: 21.8536, 22.0113 D^3/eV^2
  difference: -0.1577 D^3/eV^2; over beta0: -0.72 %
  w^2 law: -0.1561 D^3/eV^2; exact/law: 1.0101
  ratio zyy/yyz: 0.9928; EB-2w: 3.20 eV
Photon energy 0.30 eV, wavelength 4133 nm:
  beta_zyy, beta_yyz: 22.1124, 22.7628 D^3/eV^2
  difference: -0.6504 D^3/eV^2; over beta0: -2.99 %
  w^2 law: -0.6246 D^3/eV^2; exact/law: 1.0413
  ratio zyy/yyz: 0.9714; EB-2w: 2.90 eV
Photon energy 0.60 eV, wavelength 2066 nm:
  beta_zyy, beta_yyz: 23.2176, 26.1751 D^3/eV^2
  difference: -2.9575 D^3/eV^2; over beta0: -13.59 %
  w^2 law: -2.4983 D^3/eV^2; exact/law: 1.1838
  ratio zyy/yyz: 0.8870; EB-2w: 2.30 eV
Photon energy 1.20 eV, wavelength 1033 nm:
  beta_zyy, beta_yyz: 29.1793, 52.1099 D^3/eV^2
  difference: -22.9306 D^3/eV^2; over beta0: -105.34 %
  w^2 law: -9.9931 D^3/eV^2; exact/law: 2.2946
  ratio zyy/yyz: 0.5600; EB-2w: 1.10 eV
1 % violation at photon energy: 0.1759 eV
10 % violation at photon energy: 0.5254 eV
2w/EB at 1 %, 10 %: 0.1005, 0.3002
State b alone, zyy/yyz at 0.60 eV: 0.8335
SHG/Pockels violation at 0.02 eV: 3.0003
d removing the w^2 term: 0.5761 D
Its growth from 0.05 to 0.10 eV: 16.073
d for equality at 0.60 eV: 0.5004 D
Its differences at 0.30, 1.20 eV: 0.00691, -1.25726 D^3/eV^2
Complex r, phase 0.5 rad, Im slope: 3.2006 D^3/eV^3
1 D^3/eV^2 = 0.38956 x 10^-30 esu
beta0: 8.480 x 10^-30 esu
zyy, yyz at 1.20 eV: 11.367, 20.300 x 10^-30 esu
verified
```
